Island density for strictly one-dimensional adatom diffusion

I want the number N of islands per lattice site after a coverage θ has been deposited, when each adatom is confined to one atomic row. I first find the rate at which a new island forms in the gap between two existing ones. I then let the gaps divide at that rate and follow how their number grows. The result is N = A(Fθ/D)^(1/4), where F is the deposition rate, D the hop rate and A a pure number that I also compute.

1. Premises and conventions

(P1) The surface consists of parallel, infinitely long rows of equivalent sites. I measure lengths along a row in units of the site spacing a, so densities are counted per site. Atoms neither pass between rows nor interact across them, which makes each row an independent system.

(P2) Atoms land at random at the rate F per site. None desorbs, so the coverage after a time t is θ = Ft.

(P3) An adatom hops to each of its two neighbouring sites at the rate D. Its mean square displacement is then 2Dt, and its diffusion coefficient in ordinary units is Da². Both F and D are inverse times, and F/D is a pure number.

(P4) Two adatoms that come to the same site form an island, which neither moves nor dissolves. An adatom that reaches the site of an island joins it for good. An island occupies one site, however many atoms it holds. This is what I mean by irreversible point islands.

(P5) From some coverage θ₀ on, at which the island density is N₀, the gaps between neighbouring islands are long, L ≫ 1, and nearly empty, FL³/D ≪ 1. The distribution of their lengths has finite moments. I work to leading order in 1/L and in FL³/D. Section 7 turns these conditions into a range of coverage.

By (P1) and (P4) an adatom can neither cross an island nor go around it. The islands therefore cut a row into gaps that exchange no atoms, and I can treat one gap at a time.

2. One adatom in a gap

Let islands sit at x = 0 and x = L, and let n(x) be the probability that site x holds an adatom. For the moment I leave out encounters between adatoms and take the gap to be in its steady state; I check both steps in section 4. Each site gains atoms from the beam and exchanges them with its neighbours, and the two ends absorb:

D[n(x+1) − 2n(x) + n(x−1)] + F = 0,  n(0) = n(L) = 0.

The second difference of x(L − x) is −2, so the solution is

n(x) = (F/2D) x(L − x) = (FL²/D) g(x/L),  g(ξ) = ξ(1 − ξ)/2.  (1)

For L ≫ 1 the sum over sites becomes an integral. The integral of g from 0 to 1 is 1/12, so the mean number of adatoms in the gap is

ε = FL³/(12D).  (2)

Atoms enter the gap at the rate FL, and the mean number present is that rate times the mean residence time. The residence time is thus L²/(12D).

By (P5), ε ≪ 1. The gap is empty most of the time, holds one adatom with probability ε, and holds two with a probability of order ε². Nucleation needs two adatoms, so the next quantity to find is the joint distribution of a pair.

3. Two adatoms in a gap

Let ρ(x, y), with x < y, be the probability of finding adatoms at both x and y. Such a pair is created when an atom lands at y while another sits at x, or the other way round, so its source is F[n(x) + n(y)]. Each member hops independently, so the point (x, y) diffuses in a plane with the coefficient D along both axes. Encounters with a third adatom are of higher order in ε. In the continuum limit the steady state obeys

D(∂²ρ/∂x² + ∂²ρ/∂y²) + F[n(x) + n(y)] = 0  (3)

in the triangle 0 < x < y < L.

The pair ends in one of three ways. The left atom joins the left island (x = 0), the right atom joins the right island (y = L), or the two meet (x = y). Each event is irreversible, so ρ vanishes on all three sides. The nucleation rate is the diffusive flux through the diagonal side.

I remove the parameters by setting ξ = x/L, η = y/L and ρ = (F²L⁴/D²) f(ξ, η). With (1), equation (3) becomes

∂²f/∂ξ² + ∂²f/∂η² = −[g(ξ) + g(η)],  (4)

with f = 0 on the sides of the triangle 0 < ξ < η < 1.

On the diagonal I write ξ = η = z. The outward normal is (1, −1)/√2 and the line element is √2 dz, so the scaled flux through the interval dz is J(z) dz, where

J(z) = ∂f/∂η − ∂f/∂ξ at ξ = η = z.  (5)

On going back to x and y, the gradient brings a factor 1/L and the line element a factor L, and these cancel. Multiplying by D gives the nucleation rate in the gap:

ω(L) = c F²L⁴/D,  c = ∫₀¹ J(z) dz.  (6)

Problem (4) contains no parameter, so c is a pure number. The source in (4) is positive, so f is positive inside the triangle by the maximum principle, J is non-negative and c is positive. The new island appears at the fraction z of the gap with the probability density φ(z) = J(z)/c. Reflection of the gap about its midpoint gives φ(z) = φ(1 − z).

4. Solving the pair problem

Since g″ = −1, the product g(ξ)g(η) satisfies (4). It vanishes on the sides ξ = 0 and η = 1, but it equals g(z)² on the diagonal. I therefore write

f = g(ξ)g(η) − w,

where w is harmonic, vanishes on those two sides and equals g(z)² on the diagonal.

The coordinates u = 1 + ξ − η and v = ξ + η − 1 come from a shift, a rotation and a uniform stretch, so a function harmonic in (u, v) is harmonic in (ξ, η). The two sides become v = −u and v = u. The diagonal becomes u = 1, with v = 2z − 1, and the boundary value on it is g(z)² = (1 − v²)²/64.

For k = 0, 1, 2, … let κ = (k + 1/2)π, so that cos κ = 0 and sin κ = (−1)^k. Sums Σ below run over all these k. The functions u² − v² and

H_k(u, v) = [cosh κu cos κv − cosh κv cos κu]/cosh κ

are harmonic and vanish for v = ±u. At u = 1 they reduce to 1 − v² and cos κv. I split the boundary value as

(1 − v²)²/64 = −(1 − v²)/16 + (1 − v²)(5 − v²)/64

and expand the last term in the functions cos κv, which are orthonormal on −1 < v < 1 and complete for even functions. The polynomial (1 − v²)(5 − v²) and its second derivative vanish at v = ±1, and its fourth derivative is 24. Four integrations by parts therefore give

∫ (1 − v²)(5 − v²) cos κv dv = (24/κ⁴) ∫ cos κv dv = (24/κ⁴) · 2(−1)^k/κ,

with both integrals taken from −1 to 1. This fixes the expansion coefficients, and

w = −(u² − v²)/16 + (3/4) Σ (−1)^k H_k(u, v)/κ⁵.  (7)

The product g(ξ)g(η) is symmetric in its arguments and contributes nothing to (5). Since ∂/∂ξ − ∂/∂η = 2 ∂/∂u, what remains is J = 2 ∂w/∂u at u = 1:

J(z) = −1/4 + (3/2) Σ [(−1)^k tanh κ cos κv + cosh κv/cosh κ]/κ⁴.  (8)

With dz = dv/2, each of the two terms in the bracket integrates to (tanh κ)/κ. Hence

c = 3 Σ (tanh κ)/κ⁵ − 1/4 = 0.03913.  (9)

With (2) I can write (6) as a product of three factors:

ω = FL · ε · p,  p = 12c = 0.470.  (10)

The first is the landing rate and the second is the probability that a newcomer finds another adatom in the gap. Their product is the total source of pairs in (3), so p is the probability that the two meet before either reaches an island. This probability is independent of the length of the gap.

I can now check the two steps taken in section 2. Each nucleation removes two adatoms, so the fraction of landed atoms lost in this way is 2ω/(FL) = 2pε, a correction of first order in ε to (1). The slowest diffusion mode of a gap, sin(πx/L), relaxes at the rate π²D/L². The ratio of ω to this rate is 12pε²/π², of second order in ε. To leading order, then, a newly made gap reaches its steady state before it nucleates, and from then on it nucleates at the constant rate (6).

5. Division of the gaps and the exponent

Let P(L) dL be the number of gaps per site with lengths between L and L + dL. To absorb the constants of (6) I use the variable

τ = cF(θ − θ₀)/D,  dτ = (cF²/D) dt.  (11)

In this variable a gap of length L divides at the rate L⁴, into pieces zL and (1 − z)L. Gaps of length L are lost by their own division and gained as either piece of a longer gap L′. The density of pieces of length L from one such division is 2φ(L/L′)/L′, so

∂P/∂τ = −L⁴P(L) + 2 ∫ L′³ φ(L/L′) P(L′) dL′,  (12)

where L′ runs from L to infinity.

I define the moments M_q = ∫ L^q P dL. There is one gap for each island, so M₀ = N. The gaps fill the row, so M₁ = 1. Multiplying (12) by L^q, integrating over L and substituting L = zL′ in the gain term gives

dM_q/dτ = (μ_q − 1) M_(q+4),  μ_q = 2 ∫₀¹ z^q φ(z) dz.  (13)

By the symmetry of φ, μ_q is the mean of z^q + (1 − z)^q. Thus μ₀ = 2, μ₁ = 1, and μ_q < 1 for q > 1. The case q = 1 expresses the conservation of length. The case q = 0 is the growth law

dN/dτ = M₄.  (14)

Each moment is coupled to a higher one, but I can bound N from both sides without closing the hierarchy. Because M₁ = 1, the product LP(L) is a probability density, that of the length of the gap containing a randomly chosen site. Writing ⟨…⟩ for averages with this density, I have M_q = ⟨L^(q−1)⟩. Jensen's inequality states that the mean of a convex function is at least the function of the mean.

For the lower bound I note that L³ is a convex function of 1/L. Hence M₄ = ⟨L³⟩ ≥ ⟨1/L⟩^(−3) = 1/N³. Equation (14) then gives d(N⁴)/dτ ≥ 4, or

N⁴ ≥ N₀⁴ + 4τ.  (15)

For the upper bound I note that L⁷ is a convex function of L³, so M₈ ≥ M₄^(7/3). I set γ = 1 − μ₄, which is positive. Equation (13) with q = 4 gives

dM₄/dτ = −γM₈ ≤ −γM₄^(7/3).

It follows that the derivative of M₄^(−4/3) is at least 4γ/3. The initial value of M₄^(−4/3) is positive, so M₄ ≤ (4γτ/3)^(−3/4). Inserting this in (14) and integrating gives

N ≤ N₀ + 4(4γ/3)^(−3/4) τ^(1/4).  (16)

Integration of (8) gives γ = 0.758. Once τ ≫ N₀⁴, the initial density drops out of both bounds, and

1.41 ≤ N/τ^(1/4) ≤ 3.97.  (17)

Both bounds carry the same power of τ, so the exponent is 1/4. It comes from the factor L⁴ in (6); the shape of φ enters the constant γ and leaves the power unchanged. For θ ≫ θ₀ the variable τ is cFθ/D, so the same exponent governs the dependence on coverage, on flux and on the inverse hop rate.

6. The prefactor

To fix the constant within (17) I add one premise.

(P6) For τ ≫ N₀⁴ the gap distribution is self-similar, with a single length scale.

By (17) this length is proportional to τ^(−1/4). Together with M₁ = 1, that fixes the form of the moments:

M_q = m_q τ^((1−q)/4),  m₁ = 1,

with constants m_q. The one I want is m₀. Substitution in (13) gives (1 − q)m_q/4 = (μ_q − 1)m_(q+4), that is,

m_(q+4) = Q(q) m_q,  Q(q) = (q − 1)/[4(1 − μ_q)].  (18)

At q = 0 this gives Q(0) = 1/4. At q = 1 numerator and denominator both vanish, and since the moments are continuous in q, I take the limit:

Q(1) = 1/(4λ),  λ = −2 ∫₀¹ z ln z φ(z) dz = 0.614.

The recursion links m₀ to m₄, m₈, …, and it links m₁ = 1 to m₅, m₉, …. After ℓ steps along each chain,

m_(4ℓ+1)/m_(4ℓ) = Π_ℓ/m₀,  (19)

where Π_ℓ is the product of Q(4j + 1)/Q(4j) over j = 0, 1, …, ℓ − 1.

A second relation between the two chains comes from Hölder's inequality, by which ln m_q is a convex function of q. Its mean slope between 4ℓ and 4ℓ + 1 is therefore at least its mean slope between 4ℓ − 3 and 4ℓ + 1, and at most its mean slope between 4ℓ and 4ℓ + 4. By (18) these two outer slopes are (1/4) ln Q(4ℓ − 3) and (1/4) ln Q(4ℓ). Combining this with (19) gives

Π_ℓ/Q(4ℓ)^(1/4) ≤ m₀ ≤ Π_ℓ/Q(4ℓ − 3)^(1/4).  (20)

As q grows, μ_q tends to zero and Q(q) approaches (q − 1)/4. The ratio of the two bounds thus tends to 1, and (20) determines m₀.

I take ℓ = 10 and evaluate the μ_q by quadrature from the first six terms of the sum in (8). This places m₀ between 1.76 and 1.79. I adopt the geometric mean of the two bounds, which lies within 1.0 percent of either. With N = m₀τ^(1/4) and θ ≫ θ₀, the result is

N = A (Fθ/D)^(1/4),  A = m₀c^(1/4) = 0.79.  (21)

The number of deposited atoms per island follows as θ/N = θ^(3/4)(D/F)^(1/4)/A.

7. Range of validity

Equation (21) rests on (P1) to (P6), with θ ≫ θ₀ and τ ≫ N₀⁴. I now express the two conditions of (P5) through θ and F/D.

The mean gap is 1/N, so the condition of long gaps is Fθ/D ≪ 1. For the occupancy of a gap of mean length, (2) and (21) give

ε = F/(12DN³) = (θ₁/θ)^(3/4),  θ₁ = (12A³)^(−4/3) (F/D)^(1/3).  (22)

Nucleation favours long gaps, so I also need the mean length L* of the gaps that divide, which is the mean weighted by L⁴. With m₅ = 1/(4λ) and m₄ = m₀/4 from (18),

L* = M₅/M₄ = 1/(λN).  (23)

The occupancy of such a gap exceeds (22) by the fixed factor 1/λ³, so it falls with coverage in the same way. The conditions of (P5) therefore amount to

(F/D)^(1/3) ≪ θ ≪ D/F.  (24)

8. Why isotropic diffusion gives one third

To compare the two geometries I describe both by the mean adatom density n̄ and two capture numbers, σ and σ₁. I define them by writing the rate of capture by islands as σDn̄N and the rate of nucleation as σ₁Dn̄², both per site. In a steady state in which islands take up the deposited atoms, F = σDn̄N. Eliminating n̄ from dN/dt = σ₁Dn̄² gives

dN/dθ = (σ₁/σ²) F/(DN²).  (25)

For isotropic diffusion in a plane I assign to each island a circular cell of radius R, with πR² = 1/N. The island absorbs at a fixed radius b ≪ R, and no flux crosses the rim. The solution of D∇²n + F = 0 with these boundary conditions is

n(r) = (F/2D)[R² ln(r/b) − (r² − b²)/2].

Its average over the cell, to leading order in b/R, is n̄ = (FR²/2D)[ln(R/b) − 3/4]. Hence σ = 2π/[ln(R/b) − 3/4], which depends on N through a logarithm and through no power. The separation of two adatoms likewise performs a two-dimensional walk with a small absorbing centre. As the premise of the comparison I therefore hold both σ and σ₁ constant, which discards logarithms. Integrating (25) for N much larger than its initial value then gives

N = (3σ₁/σ²)^(1/3) (Fθ/D)^(1/3).  (26)

For a row I make the corresponding choice of equal gaps, L = 1/N. Equation (2) gives n̄ = εN = F/(12DN²), and (6) gives the nucleation rate per site as Nω = cF²/(DN³). The definitions of the capture numbers then yield

σ = 12N,  σ₁ = 12pN,  σ₁/σ² = c/N.

In one dimension both capture numbers are proportional to the island density. They put one more power of N in the denominator of (25), which becomes dN/dθ = cF/(DN³). Its solution is the lower bound (15). That extra power of N changes the exponent from 1/3 to 1/4.

9. Illustration: In on Si(001) with a single diffusion channel

I idealize In on Si(001) as a set of independent channels that obey the premises above. I assume a spacing a = 0.4 nm, both between sites along a channel and between channels. For the hop rate I assume the form D = ν exp(−E/k_BT), with an assumed attempt frequency ν = 10¹³ s⁻¹ and an assumed barrier E = 0.3 eV; k_B is Boltzmann's constant. The numbers that follow belong to this model and are not measured properties of In on Si(001).

The growth conditions are T = 300 K, F = 0.01 atoms per site per second and θ = 0.05, so deposition lasts 5.0 s. The hop rate is D = 9.12 × 10⁷ s⁻¹, and D/F = 9.12 × 10⁹. Equation (21) gives

N = 0.0012 islands per site,

or N/a² = 7.6 × 10¹¹ cm⁻². The mean gap is 830 sites, or 330 nm, and there are 41 deposited atoms per island.

To check (P5) at this coverage I evaluate (22) and (23). The coverage θ₁ is 4.5 × 10⁻⁵, less than a hundredth of θ. The gaps that divide have the mean length L* = 1300 sites and the occupancy ε = 0.022. In such a gap an adatom stays for 1.7 ms on average, a new atom lands every 74 ms, and the mean wait for a nucleation is 7.1 s. Each of these times is more than ten times the one before, which is the ordering used in sections 2 to 4.

At fixed coverage and temperature, a sixteenfold flux doubles the island density of the channel model, whereas (26) would multiply it by 2.52. At fixed coverage and flux, N is proportional to exp(E/4k_BT). The slope of ln N against 1/k_BT is then E/4 = 75 meV, against E/3 = 100 meV for isotropic diffusion with the same barrier.